# Supercollision and ordinary acoustic cooling of hot carriers in doped graphene: test program

```python
"""Supercollision cooling of hot electrons in doped graphene.

Result under test (power per area, T_e electrons, T lattice, both >> T_BG,
with kB T_e well below the Fermi energy, i.e. T_e << 25 T_BG here):
  P_sc = zeta(3) g^2 nu^2 kB^3 (T_e^3 - T^3) / (hbar kF l)
  P_1  = (pi/16) g^2 nu^2 kB^3 T_BG^2 (T_e - T) / hbar
P_sc: a sharp defect takes up the recoil; P_1: ordinary one-phonon cooling.
g^2 = D^2/(2 rho s^2), D deformation potential, rho mass density, s sound
speed, nu total density of states, kF Fermi wavenumber, l mean free path from
weak single-site defects (not vacancies), kB T_BG = 2 hbar s kF.
Direct side: numerical second-order amplitudes and golden-rule quadrature.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.special import expit, zeta

hbar, kB, e = const.hbar, const.k, const.e

# Rough typical graphene values and chosen example conditions
v, s, rho = 1.0e6, 2.0e4, 7.6e-7
D = 20.0 * e
density = 3.0e15
l_sharp = 500e-9
U0 = 5.0 * e
T_lat, T_el = 60.0, 120.0
a_cc = 0.142e-9
kappa = 3.3
E_opt, D_opt = 0.196 * e, 1.0e11 * e

kF = np.sqrt(np.pi * density)
mu0 = hbar * v * kF
nu1 = kF / (2 * np.pi * hbar * v)      # per spin and valley
nu = 4 * nu1
g2 = D**2 / (2 * rho * s**2)
T_BG = 2 * hbar * s * kF / kB
cell = 1.5 * np.sqrt(3) * a_cc**2

identity = np.eye(2, dtype=complex)
site_A = np.diag([1.0, 0.0]).astype(complex)
sigma_z = np.diag([1.0, -1.0]).astype(complex)


def upper_element(valley, px, py):
    """A-B element of the Dirac Hamiltonian in the given valley."""
    return px - 1j * py if valley > 0 else -(px + 1j * py)


def propagator(valley, px, py):
    """Resolvent at the Fermi energy; unit of energy mu0, of momentum kF."""
    h = np.zeros((len(px), 2, 2), dtype=complex)
    h[:, 0, 1] = upper_element(valley, px, py)
    h[:, 1, 0] = np.conj(h[:, 0, 1])
    return np.linalg.inv(identity - h)


def spinor(valley, phi):
    ab = upper_element(valley, np.cos(phi), np.sin(phi))
    return np.stack([np.ones_like(ab), np.conj(ab)], axis=1) / np.sqrt(2)


def mean_amplitude2(W, Q, valley_out=1, n=2000):
    """Angular mean of |W G(k-q) + G(k'+q) W|^2 between Fermi-circle states."""
    phi = 2 * np.pi * np.arange(n) / n
    c, sn = np.cos(phi), np.sin(phi)
    chi_in, chi_out = spinor(1, phi), spinor(valley_out, phi)
    G_in = propagator(1, c - Q, sn)
    G_out = propagator(valley_out, c + Q, sn)
    after = np.einsum('iab,ib->ia', G_in, chi_in)
    before = np.einsum('ia,iab->ib', chi_out.conj(), G_out)
    left = np.hstack([chi_out.conj(), before])
    right = np.hstack([after @ W.T, chi_in @ W.T])
    total = np.sum((left.T @ left.conj()) * (right.T @ right.conj()))
    return total.real / n**2


def elastic_table(W, valley_out=1, n=120):
    phi = 2 * np.pi * np.arange(n) / n
    m = spinor(valley_out, phi).conj() @ W @ spinor(1, phi).T
    return phi, np.abs(m)**2


def bose(x):
    return 1 / np.expm1(x)


def energy_window(E, Te, T, linear_dos=False):
    """Net emission minus absorption, integrated over electron energy."""
    E = np.atleast_1d(E)[:, None]
    x = np.linspace(-40, 80, 2401)[None, :] * kB * Te
    up, low = x / (kB * Te), (x - E) / (kB * Te)
    N = bose(E / (kB * T))
    net = expit(-up) * expit(low) * (N + 1) - expit(-low) * expit(up) * N
    if linear_dos:
        mu = np.sqrt(mu0**2 - (np.pi * kB * Te)**2 / 3)
        net = net * np.abs((mu + x) * (mu + x - E)) / mu0**2
    return trapezoid(net, x, axis=1)


def defect_strength(W, valleys, l):
    """Defect density times squared potential, from the elastic rate v/l."""
    overlap = sum(elastic_table(W, w)[1].mean() for w in valleys)
    return (v / l) * hbar / (2 * np.pi * overlap * nu1)


def direct_supercollision(Te, T, l, W=site_A, valleys=(1, -1), linear_dos=False):
    """Golden-rule power from all phonons with q > 2 kF."""
    Qmax = 35 * kB * Te / (hbar * s * kF)
    node, weight = np.polynomial.legendre.leggauss(80)
    tmax = np.sqrt(Qmax - 2)
    t, wt = 0.5 * tmax * (node + 1), 0.5 * tmax * weight
    Q = 2 + t**2
    M2 = np.array([sum(mean_amplitude2(W, x, w) for w in valleys) for x in Q])
    E = hbar * s * kF * Q
    rate = (2 * np.pi / hbar) * defect_strength(W, valleys, l) * M2 / mu0**2
    f = 4 * rate * g2 * E * E * nu1**2 * energy_window(E, Te, T, linear_dos)
    return np.sum(wt * 2 * t * f * Q * kF**2 / (2 * np.pi))


def direct_ordinary(Te, T):
    """Golden-rule power of one-phonon transitions on the Fermi circle."""
    phi = np.pi * (np.arange(400) + 0.5) / 400
    overlap = np.abs(spinor(1, phi).conj() @ spinor(1, np.zeros(1))[0])**2
    E = 2 * hbar * s * kF * np.sin(phi / 2)
    f = overlap * E**2 * energy_window(E, Te, T)
    return 4 * (2 * np.pi / hbar) * g2 * nu1**2 * f.mean()


def formula_supercollision(Te, T, l):
    return zeta(3) * g2 * nu**2 * kB**3 * (Te**3 - T**3) / (hbar * kF * l)


def formula_ordinary(Te, T):
    return np.pi / 16 * g2 * nu**2 * kB**3 * T_BG**2 * (Te - T) / hbar


def crossover(l):
    return T_BG * np.sqrt(np.pi * kF * l / (48 * zeta(3)))


# Large-q amplitudes: site defect in both valleys, mass defect, scalar defect
Q_test = 200.0
site_same = Q_test**2 * mean_amplitude2(site_A, Q_test, 1)
site_other = Q_test**2 * mean_amplitude2(site_A, Q_test, -1)
mass_same = Q_test**2 * mean_amplitude2(sigma_z, Q_test, 1)
scalar_same = Q_test**4 * mean_amplitude2(identity, Q_test, 1)
assert abs(site_same - 0.5) < 5e-3 and abs(site_other - 0.5) < 5e-3
assert abs(mass_same - 2.0) < 2e-2
assert abs(scalar_same - 3.0) < 3e-2

# Site defects scatter isotropically, so transport and total rates agree
phi_el, table = elastic_table(site_A)
angle_factor = 1 - np.cos(phi_el[:, None] - phi_el[None, :])
assert abs((table * angle_factor).mean() - 0.25) < 1e-12
assert abs(table.mean() - 0.25) < 1e-12

# Electron energy integral against the difference of Bose functions
E_check = np.array([0.3, 2.0, 7.0]) * kB * T_el
bose_difference = bose(E_check / (kB * T_el)) - bose(E_check / (kB * T_lat))
assert np.allclose(energy_window(E_check, T_el, T_lat),
                   E_check * bose_difference, rtol=1e-8)

# High-temperature laws against direct integration (corrections ~ (T_BG/T)^2).
# Both sides hold electrons on the Fermi circle. At these temperatures kB T_e
# exceeds the Fermi energy, so this tests the algebra, not real graphene.
test_ratios = []
for hot, cold in ((30, 15), (60, 20)):
    pair = (hot * T_BG, cold * T_BG)
    r_sc = direct_supercollision(*pair, l_sharp) / formula_supercollision(*pair, l_sharp)
    r_1 = direct_ordinary(*pair) / formula_ordinary(*pair)
    test_ratios.append((hot, cold, r_sc, r_1))
    assert abs(r_sc - 1) < 0.01
    assert abs(r_1 - 1) < 1e-3

# Algebra check of the crossover formula far above T_BG, with electrons held on
# the Fermi circle. Real graphene this clean has no such crossover: kB T would
# exceed the Fermi energy, and thermal spread keeps P_sc/P_1 near 0.06.
l_clean = 2.0e4 / kF
T_c = crossover(l_clean)
clean_ratio = direct_supercollision(1.001 * T_c, T_c, l_clean) / direct_ordinary(1.001 * T_c, T_c)
assert abs(clean_ratio - 1) < 0.015

# Worked example. The direct integrals hold electrons on the Fermi circle;
# thermal spread at fixed density raises P_1 by about a third, which lowers
# the ratio P_sc/P_1 to about 2.8.
P_sc = formula_supercollision(T_el, T_lat, l_sharp)
P_1 = formula_ordinary(T_el, T_lat)
P_sc_full = direct_supercollision(T_el, T_lat, l_sharp)
P_1_full = direct_ordinary(T_el, T_lat)
P_sc_dos = direct_supercollision(T_el, T_lat, l_sharp, linear_dos=True)
P_scalar = direct_supercollision(T_el, T_lat, l_sharp, identity, (1,))
T_star = crossover(l_sharp)
n_defect = defect_strength(site_A, (1, -1), l_sharp) / (U0 * cell)**2

# Thermal weights over phonon momentum, up to the zone-edge saddle point
q_edge = 2 * np.pi / (3 * np.sqrt(3) * a_cc)
q = (np.arange(600) + 0.5) / 600 * q_edge
E_q = hbar * s * q
w_q = E_q**2 * (bose(E_q / (kB * T_el)) - bose(E_q / (kB * T_lat)))
w_q /= w_q.sum()
q_mean = np.sum(w_q * q)


def lattice_factor(qs):
    """Mean of (linear band energy / tight-binding energy)^2 over direction."""
    th = 2 * np.pi * (np.arange(180) + 0.5) / 180
    kx = 4 * np.pi / (3 * np.sqrt(3) * a_cc) + qs[:, None] * np.cos(th)
    ky = qs[:, None] * np.sin(th)
    f = np.exp(1j * ky * a_cc) + 2 * np.cos(np.sqrt(3) / 2 * kx * a_cc) * np.exp(-0.5j * ky * a_cc)
    return np.mean((1.5 * qs[:, None] * a_cc)**2 / np.abs(f)**2, axis=1)


assert abs(lattice_factor(np.array([1e-3 / a_cc]))[0] - 1) < 1e-4
band_factor = np.sum(w_q * lattice_factor(q))

# Phonon emitted between two scatterings at one defect: angular mean is a step
theta = 2 * np.pi * np.arange(400) / 400
for p, expected in ((0.5, 0.0), (2.0, 1.0)):
    dot = p**2 - p * np.cos(theta)
    assert abs(np.mean(dot / (p**2 + 1 - 2 * p * np.cos(theta))) - expected) < 1e-10
cutoff = np.sqrt(2 * np.pi / cell)
y = U0 * cell * q * np.log(cutoff / q) / (np.pi * hbar * v)
repeat_share = np.sum(w_q * y**2 / 2)

# Static screening if the whole coupling were a bare scalar potential
alpha = e**2 / (4 * np.pi * const.epsilon_0 * kappa * hbar * v)
ang = np.pi * (np.arange(400) + 0.5) / 400
w_ang = np.sin(ang / 2)**2 * np.cos(ang / 2)**2
eps_small = 1 + 4 * alpha / (2 * np.sin(ang / 2))
screen_1 = np.sum(w_ang / eps_small**2) / np.sum(w_ang)
screen_sc = 1 / (1 + np.pi * alpha / 2)**2

# Rough power from zone-centre optical phonons only; the zone-edge modes near
# 160 meV are left out and are thermally far more active
coupling_opt = hbar**2 * D_opt**2 / (2 * rho * E_opt)
P_opt = (4 * 2 * np.pi / hbar * coupling_opt * E_opt * nu1**2
         * energy_window(E_opt, T_el, T_lat, True)[0])

nW = 1e-3   # W/m^2 to nW/um^2
print(f"Fermi velocity v = {v:.2e} m/s; sound speed s = {s:.2e} m/s")
print(f"mass density = {rho:.2e} kg/m^2; D = {D/e:.1f} eV")
print(f"carrier density = {density*1e-4:.2e} cm^-2")
print(f"sharp-defect mean free path l = {l_sharp*1e9:.0f} nm")
print(f"lattice T = {T_lat:.0f} K; electron T_e = {T_el:.0f} K")
print(f"Fermi wavenumber kF = {kF*1e-9:.4f} nm^-1")
print(f"Fermi energy = {mu0/e*1e3:.1f} meV")
print(f"kB T_e / Fermi energy = {kB*T_el/mu0:.3f}")
print(f"total density of states nu = {nu*e*1e-4:.3e} eV^-1 cm^-2")
print(f"g^2 = {g2/e*1e18:.4e} eV nm^2")
print(f"T_BG = {T_BG:.2f} K; kF l = {kF*l_sharp:.2f}")
print(f"mobility limit from sharp defects = {e*l_sharp/(hbar*kF)*1e4:.3e} cm2/Vs")
print(f"zeta(3) = {zeta(3):.5f}; 16 zeta(3)/pi = {16*zeta(3)/np.pi:.4f}")
print(f"site defect, q^2 mean|M|^2: same valley {site_same:.4f}, other {site_other:.4f}")
print(f"sigma_z defect, q^2 mean|M|^2 = {mass_same:.4f}")
print(f"scalar defect, q^4 mean|M|^2 = {scalar_same:.4f} (units of kF, mu)")
for hot, cold, r_sc, r_1 in test_ratios:
    print(f"direct/formula at T_e={hot} T_BG, T={cold} T_BG: P_sc {r_sc:.4f}, P_1 {r_1:.5f}")
print(f"algebra check, kF l = {kF*l_clean:.0f}: T*/T_BG = {T_c/T_BG:.2f}, direct ratio {clean_ratio:.4f}")
print(f"P_sc coefficient = {P_sc/(T_el**3-T_lat**3):.4e} W m^-2 K^-3")
print(f"P_1 coefficient = {P_1/(T_el-T_lat):.4e} W m^-2 K^-1")
print(f"P_sc formula = {P_sc*nW:.3f} nW/um2 = {P_sc:.4e} W/m^2")
print(f"P_1 formula = {P_1*nW:.3f} nW/um2 = {P_1:.4e} W/m^2")
print(f"ratio P_sc/P_1 formula = {P_sc/P_1:.3f}")
print(f"small-heating crossover T* = {T_star:.1f} K = {T_star/T_BG:.2f} T_BG")
print(f"P_sc Fermi-circle integral (q > 2kF) = {P_sc_full*nW:.3f} nW/um2")
print(f"P_1 Fermi-circle integral = {P_1_full*nW:.3f} nW/um2")
print(f"ratio of Fermi-circle integrals, no thermal spread = {P_sc_full/P_1_full:.3f}")
print(f"scalar disorder, linear bands, same elastic rate = {P_scalar*nW:.4f} nW/um2")
print(f"scalar/sharp power, linear bands = {P_scalar/P_sc_full:.4f}")
print(f"on-site potential U0 = {U0/e:.1f} eV; defect density = {n_defect*1e-4:.3e} cm^-2")
print(f"defects per carbon atom = {n_defect*cell/2*100:.3f} percent")
print(f"mean phonon q = {q_mean*1e-9:.3f} nm^-1 = {q_mean/kF:.1f} kF")
print(f"mean phonon energy = {hbar*s*q_mean/e*1e3:.2f} meV")
print(f"virtual-state energy hbar v q = {hbar*v*q_mean/e:.3f} eV")
print(f"neglected: linear density of states, factor on P_sc = {P_sc_dos/P_sc_full:.3f}")
print(f"neglected: tight-binding bands, factor on P_sc = {band_factor:.3f}")
print(f"neglected: repeated scattering (logarithm only), added share of P_sc = {repeat_share:.3f}")
print(f"support: mean dielectric constant = {kappa:.1f}; coupling alpha = {alpha:.3f}")
print(f"neglected: bare scalar screening, factor on P_sc = {screen_sc:.3f}, on P_1 = {screen_1:.3f}")
print(f"optical phonon energy = {E_opt/e*1e3:.0f} meV; coupling = {D_opt/e*1e-10:.0f} eV/angstrom")
print(f"neglected: zone-centre optical-phonon power (rough) = {P_opt*nW:.2e} nW/um2")
print("all good")
```

It prints:

```
Fermi velocity v = 1.00e+06 m/s; sound speed s = 2.00e+04 m/s
mass density = 7.60e-07 kg/m^2; D = 20.0 eV
carrier density = 3.00e+11 cm^-2
sharp-defect mean free path l = 500 nm
lattice T = 60 K; electron T_e = 120 K
Fermi wavenumber kF = 0.0971 nm^-1
Fermi energy = 63.9 meV
kB T_e / Fermi energy = 0.162
total density of states nu = 9.390e+12 eV^-1 cm^-2
g^2 = 1.0541e-01 eV nm^2
T_BG = 29.66 K; kF l = 48.54
mobility limit from sharp defects = 7.825e+04 cm2/Vs
zeta(3) = 1.20206; 16 zeta(3)/pi = 6.1220
site defect, q^2 mean|M|^2: same valley 0.5000, other 0.5000
sigma_z defect, q^2 mean|M|^2 = 2.0001
scalar defect, q^4 mean|M|^2 = 3.0002 (units of kF, mu)
direct/formula at T_e=30 T_BG, T=15 T_BG: P_sc 1.0009, P_1 0.99991
direct/formula at T_e=60 T_BG, T=20 T_BG: P_sc 1.0003, P_1 0.99997
algebra check, kF l = 20000: T*/T_BG = 33.00, direct ratio 1.0015
P_sc coefficient = 3.5847e-03 W m^-2 K^-3
P_1 coefficient = 2.5006e+01 W m^-2 K^-1
P_sc formula = 5.420 nW/um2 = 5.4200e+03 W/m^2
P_1 formula = 1.500 nW/um2 = 1.5003e+03 W/m^2
ratio P_sc/P_1 formula = 3.613
small-heating crossover T* = 48.2 K = 1.63 T_BG
P_sc Fermi-circle integral (q > 2kF) = 5.559 nW/um2
P_1 Fermi-circle integral = 1.493 nW/um2
ratio of Fermi-circle integrals, no thermal spread = 3.724
scalar disorder, linear bands, same elastic rate = 0.1779 nW/um2
scalar/sharp power, linear bands = 0.0320
on-site potential U0 = 5.0 eV; defect density = 2.602e+13 cm^-2
defects per carbon atom = 0.681 percent
mean phonon q = 2.264 nm^-1 = 23.3 kF
mean phonon energy = 29.80 meV
virtual-state energy hbar v q = 1.490 eV
neglected: linear density of states, factor on P_sc = 0.959
neglected: tight-binding bands, factor on P_sc = 1.048
neglected: repeated scattering (logarithm only), added share of P_sc = 0.086
support: mean dielectric constant = 3.3; coupling alpha = 0.663
neglected: bare scalar screening, factor on P_sc = 0.240, on P_1 = 0.115
optical phonon energy = 196 meV; coupling = 10 eV/angstrom
neglected: zone-centre optical-phonon power (rough) = 3.21e-03 nW/um2
all good
```
